# How does oxidation of the top Si layer change the reflection amplitude of a Mo/Si mirror to first order?

## Question

I am modelling a Mo/Si mirror at normal incidence and a wavelength $\lambda=13.5$ nm. The layer thicknesses, permittivities and swelling factor below are assumed round values, so all results belong to this model.

The mirror has a top Si layer of thickness $d=3$ nm. Under it lies an endless repetition of Mo ($d_\mathrm{Mo}=2.8$ nm) and Si ($d_\mathrm{Si}=4.2$ nm), starting with Mo. The assumed relative permittivities of the two materials and of the oxide are

$$\varepsilon_\mathrm{Si}=0.998+0.004\,i,\qquad \varepsilon_\mathrm{Mo}=0.85+0.012\,i,\qquad \varepsilon_\mathrm{ox}=0.96+0.02\,i .$$

Oxidation consumes a thickness $s=0.5$ nm of the top layer and turns it into oxide of thickness $t=gs$, with an assumed swelling factor $g=2.2$. The top layer, oxide included, therefore grows by $h=t-s=0.60$ nm. The buried layers keep their thicknesses and stay fixed to the substrate.

I would like to use the first-order formula

$$\delta r=\frac{ik}{2}\int e(z)\,E(z)^2\,dz ,$$

where $e$ is the change of permittivity and $E$ the unperturbed field. Is the square really $E^2$ rather than $|E|^2$? What is $e(z)$ when a layer changes its thickness as well as its permittivity? And how much do the reflectance and the phase change?

## Answer

The square is $E^2$. The function $e(z)$ is the new permittivity minus the old one *at the same coordinate* $z$, so it contains every interface that the swelling displaces in the chosen coordinates. Section 2 is a **wrong** attempt that overlooks this. Sections 3 to 6 give its symptom, its faulty line, the mended derivation and the size of the error.

### 1. Conventions and the perturbation formula

The coordinate $z$ points into the mirror, with vacuum above and the unoxidised surface at $z=0$. The time factor is $e^{-i\omega t}$, so $\operatorname{Im}\varepsilon>0$ means absorption, and $k=2\pi/\lambda$. The layers are linear, isotropic and non-magnetic, with flat, sharp interfaces. At normal incidence the field obeys

$$E''+k^2\varepsilon(z)E=0, \tag{1}$$

with $E$ and $E'$ continuous. In the vacuum $E=e^{ikz}+re^{-ikz}$, which fixes unit incident amplitude and defines $r$. Deep in the absorbing stack the field decays to zero.

Let $\tilde E$ and $\tilde r$ belong to the changed profile $\varepsilon+e$, with the same normalisation. By (1), the combination $W=E\tilde E'-\tilde EE'$ satisfies

$$W'=-k^2e\,E\tilde E .$$

In the vacuum above both mirrors, inserting the two plane-wave forms gives $W=-2ik(\tilde r-r)$. At great depth $W\to0$. Integrating $W'$ between these limits gives

$$\tilde r-r=\frac{ik}{2}\int e\,E\,\tilde E\,dz .$$

The field depends smoothly on the thicknesses and permittivities, so replacing $\tilde E$ by $E$ alters the right side at second order:

$$\delta r=\frac{ik}{2}\int e(z)\,E(z)^2\,dz. \tag{2}$$

No complex conjugate enters at any step, which is why the square is $E^2$. Because $E$ is continuous, (2) covers a finite contrast in a thin sliver as well as a weak contrast in a thick layer.

An absorbing half-space of index $n=\sqrt\varepsilon$ checks the factor and the sign. There $E=2e^{inkz}/(1+n)$, and a uniform $e$ in (2) gives $\delta r=-e/[n(1+n)^2]$. This is $e$ times the derivative of the Fresnel amplitude $(1-n)/(1+n)$ with respect to $\varepsilon$.

For the reflectance $R=|r|^2$ and the phase $\phi=\arg r$, the first-order changes are

$$\delta R=2\operatorname{Re}(r^*\delta r),\qquad \delta\phi=\operatorname{Im}\frac{\delta r}{r}. \tag{3}$$

**Two choices of origin.** In the *surface frame*, $z=0$ is the top of the oxide. In the *substrate frame*, $z=0$ stays where the unoxidised surface was, and the top of the oxide is at $z=-h$. Shifting the coordinate by $h$ and restoring unit incident amplitude gives

$$\tilde r_\mathrm{sub}=\tilde r_\mathrm{surf}\,e^{-2ikh},\qquad \delta r_\mathrm{sub}=\delta r_\mathrm{surf}-2ikh\,r. \tag{4}$$

The reflectance is the same in both frames. The phase seen at a fixed plane in front of a mirror with a fixed substrate changes by $\delta\phi_\mathrm{sub}$.

**The unperturbed field.** Write $F=E'/k$. A layer of index $n$ and thickness $a$ carries the column $(E,F)$ from its top to its bottom by the transfer matrix

$$M=\begin{pmatrix}\cos\beta & n^{-1}\sin\beta\\ -n\sin\beta & \cos\beta\end{pmatrix},\qquad \beta=nka .$$

The matrix of one period, $P=M_\mathrm{Si}M_\mathrm{Mo}$, has unit determinant and hence eigenvalues $\mu$ and $1/\mu$. The decaying field is the eigenvector with $|\mu|<1$. It fixes the admittance $Y=F/(iE)$ at the top of the first Mo layer, $z=d$, as

$$Y_d=\frac{\mu-P_{11}}{iP_{12}} .$$

Inverting $M$ carries the admittance upward through any layer, and its value at the surface gives the amplitude:

$$Y_\mathrm{top}=\frac{Y_\mathrm{bottom}-in\tan\beta}{1-i(Y_\mathrm{bottom}/n)\tan\beta},\qquad r=\frac{1-Y_\mathrm{surface}}{1+Y_\mathrm{surface}}. \tag{5}$$

The field inside follows from $E(0)=1+r$ and $F(0)=i(1-r)$. For the unoxidised model mirror,

$$r=-0.708+0.445\,i,\qquad R=0.699,\qquad |E(0)|^2=0.284,\qquad |E(d)|^2=3.34.$$

Applied to the oxidised mirror, (5) also gives $\tilde r_\mathrm{surf}$ without any expansion in $s$, which provides an independent check on (2).

### 2. The wrong attempt

**This section contains a faulty step, and its results are wrong.** It works in the surface frame, with $t<d$ and with $h$ smaller than every layer thickness.

**Line A.** Oxide now fills $0<z<t$, where there was Si. In this range $e=\varepsilon_\mathrm{ox}-\varepsilon_\mathrm{Si}$.

**Line B.** The remaining Si has thickness $d-s$, so it ends at $z=t+d-s=d+h$. In the sliver $d<z<d+h$ there is now Si where there was Mo, and $e=\varepsilon_\mathrm{Si}-\varepsilon_\mathrm{Mo}$.

**Line C.** The oxidation does not reach the deeper layers, so $e=0$ for $z>d+h$.

**Line D.** To first order in $s$, the field in each of the two regions may be replaced by its value at the upper edge. Equation (2) then gives

$$\delta r_\mathrm{wrong}=\frac{ik}{2}\Big[t\,(\varepsilon_\mathrm{ox}-\varepsilon_\mathrm{Si})\,E(0)^2+h\,(\varepsilon_\mathrm{Si}-\varepsilon_\mathrm{Mo})\,E(d)^2\Big]. \tag{wrong}$$

By (3), the oxide term changes the reflectance by $-0.421$ percentage points and the sliver term by $+0.458$ points. With (4) for the phase, the **wrong answer** is

$$\delta R=+0.037\ \text{percentage points},\qquad \delta\phi_\mathrm{sub}=-27.4^\circ .$$

According to this attempt, the oxide raises the reflectance and turns the phase through tens of degrees.

### 3. The symptom

**A change in nothing produces a signal.** Give the top layer and its oxide the permittivity of vacuum, and leave the buried layers as they are. The "oxidation" then swaps one thickness of vacuum for another. The mirror is physically unchanged, so $\delta r_\mathrm{sub}$ must vanish, and (4) requires

$$\delta r_\mathrm{surf}=2ikh\,r,\qquad \delta R=0 .$$

For this test mirror, write $r_d=(1-Y_d)/(1+Y_d)$ for the amplitude referred to the top of the Mo. Then $r=r_de^{2ikd}$ and $E(d)=(1+r_d)e^{ikd}$, so that

$$\frac{E(d)^2}{r}=\frac{(1+r_d)^2}{r_d}=\frac{4}{1-Y_d^2}.$$

The oxide term of the attempt vanishes, and its sliver term becomes

$$\delta r_\mathrm{wrong}=2ikh\,r\,\eta,\qquad \eta=\frac{1-\varepsilon_\mathrm{Mo}}{1-Y_d^2}. \tag{6}$$

A correct formula must have $\eta=1$. The model stack gives $\eta=0.1497-0.0093\,i$. The real part shows that the attempt supplies 15 % of the required phase. The imaginary part produces a reflectance change $-4kh|r_d|^2\operatorname{Im}\eta$, a gain of 0.73 percentage points from moving the origin of coordinates through empty space.

Equation (6) also locates the fault. If the stack under the top layer is replaced by a half-space of Mo, then $Y_d^2=\varepsilon_\mathrm{Mo}$ and $\eta=1$. The attempt passes when there are no interfaces below $z=d$ and fails for the multilayer, so the trouble lies in its treatment of those interfaces.

**The discrepancy survives a thinner oxide.** A correct first-order formula gives the limit of $\Delta R/s$ as $s\to0$, where $\Delta R=|\tilde r|^2-|r|^2$. With the original permittivities restored, the comparison is as follows, in percentage points per nm of consumed Si.

| $s$ (nm) | $\Delta R/s$ from (5) | $\delta R/s$ from the wrong attempt |
|---|---|---|
| 0.5 | $-0.838$ | $+0.074$ |
| 0.01 | $-0.898$ | $+0.074$ |
| 0.0001 | $-0.900$ | $+0.074$ |

The transfer-matrix values settle on a slope of the opposite sign. Terms of second order in $s$ cannot account for this, because their share of $\Delta R/s$ vanishes with $s$. A term of first order is missing.

### 4. The faulty line

The fault is **line C**. The deeper layers keep their materials and their thicknesses, but in the surface frame they do not keep their positions. When the top layer grows by $h$ and the origin stays on the surface, everything underneath lies deeper by $h$.

Line B moved the top of the first Mo layer from $d$ to $d+h$, while line C left its bottom at $d+d_\mathrm{Mo}$. Together they describe a different mirror, whose first Mo layer has been thinned to $d_\mathrm{Mo}-h$. Applying (5) to that mirror at $s=0.0001$ nm gives a slope of $+0.073$ percentage points per nm, in agreement with the attempt. The attempt is thus the first-order result for a mirror that loses Mo as it oxidises.

Lines A and B describe their own regions correctly, and the approximation in line D is valid to first order. The repair consists of adding the missing part of $e(z)$.

### 5. The mended derivation

Label the buried interfaces $z_1=d<z_2<z_3<\dots$, and let $\varepsilon_j^-$ and $\varepsilon_j^+$ be the permittivities just above and just below $z_j$. When interface $j$ moves down by $h$, the upper material replaces the lower one in the sliver $z_j<z<z_j+h$. Line C must therefore read: *in each of these slivers* $e=\varepsilon_j^--\varepsilon_j^+$. Equation (2) becomes

$$\delta r_\mathrm{surf}=\frac{ik}{2}\Big[t\,(\varepsilon_\mathrm{ox}-\varepsilon_\mathrm{Si})\,E(0)^2+h\sum_{j\ge1}(\varepsilon_j^--\varepsilon_j^+)\,E(z_j)^2\Big]. \tag{7}$$

The attempt kept the term $j=1$ and lost the rest, although every term is of the same order in $h$.

Since the field is multiplied by $\mu$ in each period, the sum is a geometric series:

$$\sum_{j\ge1}(\varepsilon_j^--\varepsilon_j^+)E(z_j)^2=(\varepsilon_\mathrm{Si}-\varepsilon_\mathrm{Mo})\,\frac{E(z_1)^2-E(z_2)^2}{1-\mu^2}.$$

In the model $|\mu^2|=0.861$ and $\arg\mu^2=0.77^\circ$. Successive periods therefore contribute nearly in phase, and their contributions accumulate.

**Summing without periodicity.** Define

$$Q(z)=\varepsilon(z)E(z)^2+F(z)^2 .$$

Inside a uniform layer, (1) gives

$$Q'=2E'\left(\varepsilon E+\frac{E''}{k^2}\right)=0,$$

so $Q$ has one value in each layer. At an interface $E$ and $F$ are continuous, so the value above exceeds the value below by $(\varepsilon_j^--\varepsilon_j^+)E(z_j)^2$. At great depth $Q\to0$. The sum over all interfaces below a point $z$ therefore telescopes:

$$\sum_{z_j>z}(\varepsilon_j^--\varepsilon_j^+)\,E(z_j)^2=Q(z). \tag{8}$$

For a point in the vacuum, the surface counts as one of the interfaces, and

$$Q=(1+r)^2-(1-r)^2=4r .$$

Moving all interfaces down by $h$ thus gives $\delta r=(ikh/2)\,4r=2ikh\,r$. This is the rigid shift that the attempt failed to reproduce in section 3.

Equations (2), (4) and (8) now give the rule for a thickness error $h$ in any one layer, with $Q$ evaluated in that layer:

$$\delta r=\frac{ikh}{2}\,Q\quad\text{(layers above held fixed)},\qquad \delta r=\frac{ikh}{2}\,(Q-4r)\quad\text{(layers below held fixed)}. \tag{9}$$

In the first case the layers below are displaced, and in the second the layers above. The two forms differ by a pure phase term and give the same $\delta R$.

**The oxidised mirror.** The sum in (7) is the value of $Q$ in the top Si layer. Evaluated just under the surface, this is

$$Q_\mathrm{top}=\varepsilon_\mathrm{Si}(1+r)^2-(1-r)^2=(\varepsilon_\mathrm{Si}-1)(1+r)^2+4r .$$

Insert it into (7) and use $h=t-s$, which gives

$$t(\varepsilon_\mathrm{ox}-\varepsilon_\mathrm{Si})+h(\varepsilon_\mathrm{Si}-1)=t(\varepsilon_\mathrm{ox}-1)-s(\varepsilon_\mathrm{Si}-1).$$

The result is

$$\delta r_\mathrm{surf}=\frac{ik}{2}\Big[t(\varepsilon_\mathrm{ox}-1)-s(\varepsilon_\mathrm{Si}-1)\Big](1+r)^2+2ikh\,r .$$

By (4), the last term drops out in the substrate frame:

$$\boxed{\;\delta r_\mathrm{sub}=\frac{iks}{2}\Big[g(\varepsilon_\mathrm{ox}-1)-(\varepsilon_\mathrm{Si}-1)\Big](1+r)^2\;} \tag{10}$$

The bracket is the susceptibility of the oxide added minus that of the Si removed, per unit thickness consumed. It vanishes when both permittivities equal 1, so (10) passes the first test of section 3. It gives $\delta R/s=-0.900$ percentage points per nm, the limit of the transfer-matrix column, so it also passes the second.

**The same result from the substrate frame.** Here no buried interface moves, and the displaced boundary is the surface itself. Oxide replaces vacuum in $-h<z<0$ and replaces Si in $0<z<s$, and $e=0$ everywhere else. Equation (2) reads

$$\delta r_\mathrm{sub}=\frac{ik}{2}\Big[(\varepsilon_\mathrm{ox}-1)\int_{-h}^{0}E^2\,dz+(\varepsilon_\mathrm{ox}-\varepsilon_\mathrm{Si})\int_0^{s}E^2\,dz\Big]. \tag{11}$$

In the first integral $E=e^{ikz}+re^{-ikz}$. In the second,

$$E=(1+r)\cos(n_\mathrm{Si}kz)+\frac{i(1-r)}{n_\mathrm{Si}}\sin(n_\mathrm{Si}kz),\qquad n_\mathrm{Si}=\sqrt{\varepsilon_\mathrm{Si}} .$$

Replacing $E$ by $1+r$ in both integrals gives the coefficient $h(\varepsilon_\mathrm{ox}-1)+s(\varepsilon_\mathrm{ox}-\varepsilon_\mathrm{Si})$. This equals $t(\varepsilon_\mathrm{ox}-1)-s(\varepsilon_\mathrm{Si}-1)$, so (10) follows again. The statement "$e=0$ in the deeper layers" is true in this frame. The attempt combined it with lines A and B, which belong to the surface frame.

Equations (10) and (11) rest on the premises of section 1, a uniform oxide with $s<d$, and buried layers of unchanged thickness. Equation (10) is first order in $s$. Equation (11) is first order in the two permittivity contrasts and retains the variation of the field across the oxide.

### 6. The size of the error

By (8), the terms $j\ge2$ that the attempt lost add up to the value of $Q$ in the first Mo layer. With $F(d)=iY_dE(d)$, that value is $(\varepsilon_\mathrm{Mo}-Y_d^2)E(d)^2$, and

$$\delta r_\mathrm{wrong}-\delta r_\mathrm{surf}=-\frac{ikh}{2}\,(\varepsilon_\mathrm{Mo}-Y_d^2)\,E(d)^2. \tag{12}$$

According to (9), this is the effect of thinning the first Mo layer by $h$, as found in section 4. It vanishes for $g=1$, when the layer does not swell.

Likewise $Q_\mathrm{top}=(\varepsilon_\mathrm{Si}-Y_d^2)E(d)^2$. The ratio of the one term that the attempt kept to the whole interface sum is therefore $(\varepsilon_\mathrm{Si}-\varepsilon_\mathrm{Mo})/(\varepsilon_\mathrm{Si}-Y_d^2)$, whose modulus in the model is 0.148.

For $s=0.5$ nm, that is 1.1 nm of oxide, the four calculations give:

| Calculation | Reflectance change (percentage points) | Phase change, substrate frame (degrees) |
|---|---|---|
| **Wrong** attempt | $+0.037$ | $-27.4$ |
| Mended, linear in $s$, equation (10) | $-0.450$ | $-0.109$ |
| Mended, with the integrals, equation (11) | $-0.416$ | $-0.130$ |
| Transfer matrices, equations (4) and (5) | $-0.419$ | $-0.130$ |

At this thickness $kt=0.51$. The reflectance change from (10) differs from the transfer-matrix value by 7.5 % of that value, and the change from (11) by 0.5 %.

The slip itself, equation (12), adds 0.487 percentage points to the reflectance change. This is 108 % of the first-order loss, so it turns the model's loss into a gain. The error and the loss are both proportional to $s$, so their ratio stays the same however thin the oxide is.

In phase the slip adds $-27.3^\circ$, more than a hundred times the transfer-matrix phase change in magnitude. By (4), lifting a mirror toward the source by a distance $u$ changes its phase by $-2ku$. The phase error therefore equals that of lifting the whole mirror by $u=0.51$ nm, whereas in the model the surface rises by 0.60 nm and the buried layers stay where they were.